# Filled traps at the edge of a Schottky depletion region: verification in Python

```python
# Result under test: in a depleted n-type film, traps lying Delta below the
# bulk Fermi level stay filled over a layer next to the depletion edge,
#     lambda = sqrt(2 eps Delta / (q^2 N_D)).
# N_D: net donor density, not counting charge in the traps,
# eps: permittivity, phi: upward band bending in volts,
# W: depletion depth, crossing: depth from the contact where occupancy is 1/2.
# Energies are held in eV, all other quantities in SI.
import numpy as np
from scipy.constants import e as q, epsilon_0, k, hbar, h as planck, m_e
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import expit

nm = 1e-9
N_D = 1e23
eps_r = 10.0
eps = eps_r * epsilon_0
Delta = 0.6
T = 300.0
Vt = k * T / q
film = 300 * nm
V_pulse = 0.8
V_bias = 3.0
V_rev = V_pulse + V_bias
mass_ratio = 0.34
mass = mass_ratio * m_e
mobility = 10e-4
sigma = 1e-19
J_leak = 1e-7 * 1e4
trap_fraction = 0.05
level_spread = 0.05
T_hot = 400.0


def parabola_depth(volts, density=N_D):
    """Distance from the depletion edge at which the bending equals volts."""
    return np.sqrt(2 * eps * volts / (q * density))


lam = parabola_depth(Delta)
W_pulse, W_rev = parabola_depth(V_pulse), parabola_depth(V_rev)
x_pulse, x_rev = W_pulse - lam, W_rev - lam
field_cross = 2 * Delta / lam
field_surface = 2 * V_rev / W_rev

# Nonlinear Poisson equation with mobile electrons and optional acceptor traps
points = 3001
x = np.linspace(0, film, points)
step = x[1] - x[0]


def charge_density(phi, N_T):
    """Space charge divided by q, and its derivative with respect to phi."""
    f_bulk = expit(Delta / Vt)
    f = expit((Delta - phi) / Vt)
    n = (N_D - N_T * f_bulk) * np.exp(-phi / Vt)
    return N_D - n - N_T * f, n / Vt + N_T * f * (1 - f) / Vt


def solve_poisson(V_surface, N_T=0.0):
    edge = parabola_depth(V_surface)
    phi = V_surface * np.clip(1 - x / edge, 0, None) ** 2
    phi[0], phi[-1] = V_surface, 0.0
    scale = step**2 * q / eps
    for _ in range(200):
        rho, slope = charge_density(phi[1:-1], N_T)
        residual = phi[:-2] - 2 * phi[1:-1] + phi[2:] - scale * rho
        bands = np.ones((3, points - 2))
        bands[1] = -2 - scale * slope
        new = np.maximum(phi[1:-1] + solve_banded((1, 1), bands, -residual), 0)
        change = np.max(np.abs(new - phi[1:-1]))
        phi[1:-1] = new
        if change < 1e-9:
            return phi
    raise RuntimeError("Poisson iteration did not converge")


def depth_of(phi, level):
    return np.interp(level, phi[::-1], x[::-1])


def surface_field(V_surface):
    phi = solve_poisson(V_surface)
    rho = charge_density(phi[0], 0.0)[0]
    return (phi[0] - phi[1]) / step + 0.5 * step * q * rho / eps


def capacitance_edge(V_surface, dV=0.01):
    """eps/C per unit area, from the change of surface charge with voltage."""
    rise = surface_field(V_surface + dV) - surface_field(V_surface - dV)
    return 2 * dV / rise


solver_cross = {}
solver_lambda = {}
for V in (V_pulse, V_rev):
    phi = solve_poisson(V)
    edge = capacitance_edge(V)
    solver_cross[V] = depth_of(phi, Delta)
    solver_lambda[V] = edge - solver_cross[V]
    # the sharp-edge model omits the mobile-electron tail, which shifts the
    # crossing by about 0.2 nm at zero bias and 1.1 nm at reverse bias
    assert abs(solver_cross[V] - (parabola_depth(V) - lam)) < 1.5 * nm
    for level in (0.4, Delta):
        found = edge - depth_of(phi, level)
        assert abs(found - parabola_depth(level - Vt)) < 0.03 * nm
assert abs(solver_lambda[V_pulse] - solver_lambda[V_rev]) < 0.03 * nm
lam_thermal = parabola_depth(Delta - Vt)

# Charge of filled acceptor traps stretches the potential in the filled layer
clean = solve_poisson(V_rev)
loaded = solve_poisson(V_rev, trap_fraction * N_D)
span_clean = depth_of(clean, 0.15) - depth_of(clean, 0.5)
span_loaded = depth_of(loaded, 0.15) - depth_of(loaded, 0.5)
stretch = 1 / np.sqrt(1 - trap_fraction)
assert abs(span_loaded / span_clean - stretch) < 1e-3
lam_loaded = lam * stretch

# Integrated filled length with the smooth thermal occupancy
filled = quad(lambda u: expit((Delta - Delta * u**2) / Vt), 0, W_rev / lam,
              points=[1.0], epsabs=1e-11, limit=200)[0] * lam
filled_formula = lam * (1 - np.pi**2 / 24 * (Vt / Delta) ** 2)
assert abs(filled - filled_formula) < 1e-4 * lam
blur = 2 * np.log(9) * Vt / field_cross


# 10-90 percent width found directly from the occupancy on the parabola
def occupancy_at(s):
    return expit((Delta - Delta * (s / lam) ** 2) / Vt)


s90 = brentq(lambda s: occupancy_at(s) - 0.9, 0.5 * lam, 1.5 * lam)
s10 = brentq(lambda s: occupancy_at(s) - 0.1, 0.5 * lam, 1.5 * lam)
assert abs((s10 - s90) / blur - 1) < 0.01

# Reverse leakage: electrons drifting from the contact towards the bulk
n1 = N_D * np.exp(-Delta / Vt)
J0 = q * mobility * n1 * field_cross
leak_shift = -Vt / field_cross * np.log(1 - J_leak / J0)


def density_with_leakage(s):
    """Drift-diffusion solution at distance s from the depletion edge."""
    a = Delta / (Vt * lam**2)
    integral = s * quad(lambda u: np.exp(a * s**2 * (u**2 - 1)), 0, 1,
                        epsabs=1e-12)[0]
    return N_D * np.exp(-a * s**2) + J_leak / (q * mobility * Vt) * integral


s_leak = brentq(lambda s: density_with_leakage(s) / n1 - 1,
                0.95 * lam, 1.1 * lam, xtol=1e-16)
# the local-drift estimate omits terms of relative order kT/(2 Delta)
assert abs((s_leak - lam) / leak_shift - 1) < 0.06


# Bulk Fermi level and the effect of heating at fixed E_C - E_T
def band_density(temp):
    return 2 * (2 * np.pi * mass * k * temp / planck**2) ** 1.5


def fermi_depth(temp):
    return k * temp / q * np.log(band_density(temp) / N_D)


density_error = {}
for temp in (T, T_hot):
    eta = fermi_depth(temp) * q / (k * temp)
    # substitution energy = u^2 removes the square-root edge
    fd = quad(lambda u: 2 * u**2 * expit(-(u**2 + eta)), 0, 8)[0]
    n_fd = band_density(temp) * 2 / np.sqrt(np.pi) * fd
    density_error[temp] = n_fd / N_D - 1
    assert abs(density_error[temp]) < 0.01
trap_depth = Delta + fermi_depth(T)
Delta_hot = trap_depth - fermi_depth(T_hot)
lam_hot = parabola_depth(Delta_hot)

velocity = np.sqrt(3 * k * T / mass)
emission_time = 1 / (sigma * velocity * n1)
E00 = hbar / 2 * np.sqrt(N_D / (mass * eps))
debye = np.sqrt(eps * Vt / (q * N_D))
assert E00 < 0.3 * Vt
assert film - W_rev > 5 * debye


def show(label, value, unit, form=".2f"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("Donor density", N_D * 1e-6, "cm^-3", ".1e")
show("Relative permittivity", eps_r, "", ".1f")
show("Trap below bulk Fermi level", Delta, "eV")
show("Temperature", T, "K", ".0f")
show("Thermal energy kT", Vt, "eV", ".5f")
show("Permittivity", eps, "F/m", ".4e")
show("lambda squared", lam**2, "m^2", ".4e")
show("FILLED LAYER lambda", lam / nm, "nm")
show("Film thickness", film / nm, "nm", ".0f")
show("Band bending at zero bias", V_pulse, "V")
show("Reverse bias", V_bias, "V")
show("Band bending at reverse bias", V_rev, "V")
show("W at zero bias", W_pulse / nm, "nm")
show("W at reverse bias", W_rev / nm, "nm")
show("Crossing at zero bias", x_pulse / nm, "nm")
show("Crossing at reverse bias", x_rev / nm, "nm")
show("Emptied slab thickness", (x_rev - x_pulse) / nm, "nm")
show("Solver crossing, zero bias", solver_cross[V_pulse] / nm, "nm")
show("Solver crossing, reverse bias", solver_cross[V_rev] / nm, "nm")
show("Solver lambda, zero bias", solver_lambda[V_pulse] / nm, "nm")
show("Solver lambda, reverse bias", solver_lambda[V_rev] / nm, "nm")
show("lambda with Delta - kT", lam_thermal / nm, "nm")
show("Debye length", debye / nm, "nm")
show("Field at crossing", field_cross * 1e-8, "MV/cm", ".3f")
show("Occupancy 10-90 % width", blur / nm, "nm")
show("Integrated filled length", filled / nm, "nm", ".3f")
show("Trap fraction N_T/N_D", trap_fraction, "")
show("lambda with acceptor traps", lam_loaded / nm, "nm")
show("Trap level spread (+/-)", level_spread, "eV")
show("lambda, shallow side", parabola_depth(Delta - level_spread) / nm, "nm")
show("lambda, deep side", parabola_depth(Delta + level_spread) / nm, "nm")
show("Effective mass / electron mass", mass_ratio, "")
show("Band density N_C at 300 K", band_density(T) * 1e-6, "cm^-3", ".2e")
show("E_C - E_F at 300 K", fermi_depth(T), "eV", ".3f")
show("Degeneracy error in density", 100 * density_error[T], "%")
show("E_C - E_T", trap_depth, "eV", ".3f")
show("Hot temperature", T_hot, "K", ".0f")
show("E_F - E_T when hot", Delta_hot, "eV", ".3f")
show("lambda when hot", lam_hot / nm, "nm")
show("Mobility", mobility * 1e4, "cm2/Vs", ".1f")
show("n1 (density at crossing)", n1 * 1e-6, "cm^-3", ".2e")
show("Leakage current density", J_leak * 1e-4, "A/cm2", ".1e")
show("Leakage limit J0", J0 * 1e-4, "A/cm2", ".2e")
show("Leakage shift, formula", leak_shift / nm, "nm", ".3f")
show("Leakage shift, numerical", (s_leak - lam) / nm, "nm", ".3f")
show("Peak field at contact", field_surface * 1e-8, "MV/cm", ".3f")
show("Tunnelling energy E00", E00 * 1e3, "meV")
show("Capture cross-section", sigma * 1e4, "cm2", ".1e")
show("Thermal velocity", velocity * 100, "cm/s", ".2e")
show("Emission time at 300 K", emission_time, "s")
print("PASS")
```

It prints:

```
Donor density: 1.0e+17 cm^-3
Relative permittivity: 10.0
Trap below bulk Fermi level: 0.60 eV
Temperature: 300 K
Thermal energy kT: 0.02585 eV
Permittivity: 8.8542e-11 F/m
lambda squared: 6.6316e-15 m^2
FILLED LAYER lambda: 81.43 nm
Film thickness: 300 nm
Band bending at zero bias: 0.80 V
Reverse bias: 3.00 V
Band bending at reverse bias: 3.80 V
W at zero bias: 94.03 nm
W at reverse bias: 204.94 nm
Crossing at zero bias: 12.60 nm
Crossing at reverse bias: 123.50 nm
Emptied slab thickness: 110.91 nm
Solver crossing, zero bias: 12.84 nm
Solver crossing, reverse bias: 124.58 nm
Solver lambda, zero bias: 79.66 nm
Solver lambda, reverse bias: 79.66 nm
lambda with Delta - kT: 79.66 nm
Debye length: 11.95 nm
Field at crossing: 0.147 MV/cm
Occupancy 10-90 % width: 7.71 nm
Integrated filled length: 81.372 nm
Trap fraction N_T/N_D: 0.05
lambda with acceptor traps: 83.55 nm
Trap level spread (+/-): 0.05 eV
lambda, shallow side: 77.97 nm
lambda, deep side: 84.76 nm
Effective mass / electron mass: 0.34
Band density N_C at 300 K: 4.97e+18 cm^-3
E_C - E_F at 300 K: 0.101 eV
Degeneracy error in density: -0.70 %
E_C - E_T: 0.701 eV
Hot temperature: 400 K
E_F - E_T when hot: 0.551 eV
lambda when hot: 78.07 nm
Mobility: 10.0 cm2/Vs
n1 (density at crossing): 8.33e+06 cm^-3
Leakage current density: 1.0e-07 A/cm2
Leakage limit J0: 1.97e-06 A/cm2
Leakage shift, formula: 0.092 nm
Leakage shift, numerical: 0.094 nm
Peak field at contact: 0.371 MV/cm
Tunnelling energy E00: 3.18 meV
Capture cross-section: 1.0e-15 cm2
Thermal velocity: 2.00e+07 cm/s
Emission time at 300 K: 6.00 s
PASS
```
